# Pure quadrupole resonance frequencies for spin 3/2 and spin 1: verification in Python

```python
"""Pure nuclear quadrupole resonance without a magnetic field.

Result under test, with C = e^2 q Q and h nu = level difference:
  I = 3/2 : h nu  = |C|/2 * sqrt(1 + eta^2/3)
  I = 1   : h nu+- = 3|C|/4 * (1 +- eta/3),  h nu0 = |C| eta/2
Symbols: V_ab = traceless part of the second derivatives of the external
potential at the nucleus (charges outside the nucleus give no trace),
|Vzz| >= |Vyy| >= |Vxx|, eta = (Vxx - Vyy)/Vzz, Q = nuclear quadrupole
moment (stretched state), C = Q*Vzz in Hartree atomic units.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants


def spin_matrices(spin):
    """Ix, Iy, Iz in the basis m = I, I-1, ..., -I."""
    m = spin - np.arange(int(round(2 * spin)) + 1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2 + 0j,
            (raising - lowering) / 2j,
            np.diag(m) + 0j]


def quadrupole_hamiltonian(spin, coupling, eta):
    ix, iy, iz = spin_matrices(spin)
    square = ix @ ix + iy @ iy + iz @ iz
    k = 3 * iz @ iz - square + eta * (ix @ ix - iy @ iy)
    return coupling / (4 * spin * (2 * spin - 1)) * k


def formula_levels(spin, c, eta):
    if spin == 1:
        return np.sort([c * (1 - eta) / 4, c * (1 + eta) / 4, -c / 2])
    e = abs(c) / 4 * np.sqrt(1 + eta**2 / 3)
    return np.array([-e, -e, e, e])


# --- Model nucleus: unit charge on a shell, p state, with or without spin 1/2
shell_radius = 0.5
cos_t, w_t = np.polynomial.legendre.leggauss(48)
phi = 2 * np.pi * np.arange(96) / 96
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
normal = np.array([st * np.cos(ph), st * np.sin(ph), ct]).reshape(3, -1)
weight = np.repeat(w_t, 96) * 2 * np.pi / 96


def p_matrix(function_on_shell):
    """Matrix of a function of direction between real p orbitals x, y, z."""
    return 3 / (4 * np.pi) * np.einsum(
        "k,ik,jk->ij", weight * function_on_shell, normal, normal)


epsilon = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    epsilon[a, b, c], epsilon[a, c, b] = 1, -1
orbital = [-1j * epsilon[a] for a in range(3)]
half = spin_matrices(0.5)
total = [np.kron(orbital[a], np.eye(2)) + np.kron(np.eye(3), half[a])
         for a in range(3)]
j_values, j_vectors = np.linalg.eigh(sum(j @ j for j in total))
quartet = j_vectors[:, 2:]
assert np.allclose(j_values[2:], 15 / 4)


def in_multiplet(spin, spatial):
    if spin == 1:
        return spatial
    return quartet.conj().T @ np.kron(spatial, np.eye(2)) @ quartet


nuclear_spin = {1: orbital,
                1.5: [quartet.conj().T @ j @ quartet for j in total]}

# The stretched state has the orbital part (x + i y)/sqrt(2) for both spins.
stretched = np.array([1, 1j, 0]) / np.sqrt(2)
qzz = p_matrix(shell_radius**2 * (3 * normal[2]**2 - 1))
shell_q = (stretched.conj() @ qzz @ stretched).real

# Replacement of the charge quadrupole tensor by spin operators
for spin, ops in nuclear_spin.items():
    for a in range(3):
        for b in range(3):
            delta = float(a == b)
            charge_side = in_multiplet(spin, p_matrix(
                shell_radius**2 * (3 * normal[a] * normal[b] - delta)))
            spin_side = shell_q / (spin * (2 * spin - 1)) * (
                1.5 * (ops[a] @ ops[b] + ops[b] @ ops[a])
                - delta * spin * (spin + 1) * np.eye(len(ops[0])))
            assert np.allclose(charge_side, spin_side, atol=1e-12)

# Full Coulomb energy of the shell charge among external point charges
positions = np.array([[2.0, 0.3, 0.5], [-0.4, 2.2, -1.0], [0.5, -1.1, -2.4]])
model_rows = []
for sign in (1, -1):
    charges = sign * np.array([1.0, -0.7, 0.9])
    distance = np.linalg.norm(positions, axis=1)
    gradient = sum(q * (3 * np.outer(r, r) - d**2 * np.eye(3)) / d**5
                   for q, r, d in zip(charges, positions, distance))
    principal = np.linalg.eigvalsh(gradient)
    vxx, vyy, vzz = principal[np.argsort(np.abs(principal))]
    model_eta = (vxx - vyy) / vzz
    assert 0 <= model_eta <= 1
    model_c = shell_q * vzz
    potential = sum(q / np.linalg.norm(
        shell_radius * normal - r[:, None], axis=0)
        for q, r in zip(charges, positions))
    centre = np.sum(charges / distance)
    for spin in (1, 1.5):
        direct = np.linalg.eigvalsh(
            in_multiplet(spin, p_matrix(potential))) - centre
        predicted = formula_levels(spin, model_c, model_eta)
        assert np.allclose(direct, predicted, atol=1e-10)
        model_rows.append((spin, model_c, model_eta,
                           direct[-1] - direct[0],
                           predicted[-1] - predicted[0]))

# --- Symbolic square of the I = 3/2 operator
s_eta = sp.symbols("eta", real=True)
s_m = [sp.Rational(3, 2) - n for n in range(4)]
s_up = sp.zeros(4)
for n in range(3):
    s_up[n, n + 1] = sp.sqrt(sp.Rational(15, 4) - s_m[n + 1] * s_m[n])
s_x, s_y = (s_up + s_up.T) / 2, (s_up - s_up.T) / (2 * sp.I)
s_z = sp.diag(*s_m)
s_k = (3 * s_z**2 - sp.Rational(15, 4) * sp.eye(4)
       + s_eta * (s_x**2 - s_y**2))
assert (s_k**2 - (9 + 3 * s_eta**2) * sp.eye(4)).applyfunc(
    sp.simplify) == sp.zeros(4)


# --- Magnetic dipole strengths from eigenvectors
def doublet_strengths(eta):
    _, vec = np.linalg.eigh(quadrupole_hamiltonian(1.5, 1.0, eta))
    return np.array([np.sum(np.abs(vec[:, 2:].conj().T @ op @ vec[:, :2])**2)
                     for op in spin_matrices(1.5)])


for eta in (0.0, 0.3, 0.7, 1.0):
    expected = np.array([(3 + eta)**2, (3 - eta)**2, 4 * eta**2]) / (
        2 * (3 + eta**2))
    assert np.allclose(doublet_strengths(eta), expected, atol=1e-12)
    assert np.isclose(doublet_strengths(eta).sum(), 3)

# --- Worked example; energies in units of 1e-9 hartree
q_moment = 1.0      # 1e-9 bohr^2
v_zz = 1.0          # atomic unit of field gradient
eta = 0.3
coupling = q_moment * v_zz
mhz = physical_constants["hartree-hertz relationship"][0] * 1e-9 * 1e-6

levels_32 = np.linalg.eigvalsh(quadrupole_hamiltonian(1.5, coupling, eta))
levels_1, states_1 = np.linalg.eigh(quadrupole_hamiltonian(1, coupling, eta))
gap_32 = levels_32[2] - levels_32[1]
# For positive coupling the ascending order of the I = 1 states is z, x, y.
gap_plus = levels_1[2] - levels_1[0]
gap_minus = levels_1[1] - levels_1[0]
gap_zero = levels_1[2] - levels_1[1]
assert np.isclose(gap_32, coupling / 2 * np.sqrt(1 + eta**2 / 3))
assert np.isclose(gap_plus, 3 * coupling / 4 * (1 + eta / 3))
assert np.isclose(gap_minus, 3 * coupling / 4 * (1 - eta / 3))
assert np.isclose(gap_zero, coupling * eta / 2)

strength_1 = np.array([[abs(states_1[:, f].conj() @ op @ states_1[:, i])**2
                        for op in spin_matrices(1)]
                       for i, f in ((0, 2), (0, 1), (1, 2))])
assert np.allclose(strength_1, np.eye(3), atol=1e-12)

found_c = 2 / 3 * (gap_plus + gap_minus)
found_eta = 3 * (gap_plus - gap_minus) / (gap_plus + gap_minus)
assert np.isclose(found_c, coupling) and np.isclose(found_eta, eta)
axial_c = 2 * gap_32
axial_levels = np.linalg.eigvalsh(quadrupole_hamiltonian(1.5, axial_c, 0.0))
assert np.isclose(axial_levels[2] - axial_levels[1], gap_32)
eta_one = np.linalg.eigvalsh(quadrupole_hamiltonian(1.5, coupling, 1.0))
eta_nil = np.linalg.eigvalsh(quadrupole_hamiltonian(1.5, coupling, 0.0))
ratio = (eta_one[2] - eta_one[1]) / (eta_nil[2] - eta_nil[1])

print("MODEL NUCLEUS: full Coulomb integral against formula")
print(f"shell radius = {shell_radius:.2f} bohr, Q = {shell_q:.6f} bohr^2")
for spin, c, e, direct, predicted in model_rows:
    print(f"I = {spin}: C = {c:+.8f} hartree, eta = {e:.6f}")
    print(f"  largest gap: direct {direct:.10f}, formula {predicted:.10f}"
          " hartree")
print("WORKED EXAMPLE")
print(f"Q = {q_moment:.1f}e-9 bohr^2, Vzz = {v_zz:.1f} a.u., eta = {eta:.1f}")
print(f"C = {coupling:.4f} e-9 hartree; C/h = {coupling * mhz:.4f} MHz")
print("I = 3/2 levels (1e-9 hartree):",
      " ".join(f"{x:+.6f}" for x in levels_32))
print(f"I = 3/2 gap = {gap_32:.6f} e-9 hartree")
print(f"I = 3/2 frequency = {gap_32 * mhz:.4f} MHz")
print("I = 3/2 strengths for field along x, y, z (dimensionless):",
      " ".join(f"{x:.4f}" for x in doublet_strengths(eta)))
print("I = 1 levels z, x, y (1e-9 hartree):",
      " ".join(f"{x:+.6f}" for x in levels_1))
for name, gap, row in (("nu+", gap_plus, strength_1[0]),
                       ("nu-", gap_minus, strength_1[1]),
                       ("nu0", gap_zero, strength_1[2])):
    print(f"I = 1 {name}: gap {gap:.6f} e-9 hartree,"
          f" frequency {gap * mhz:.4f} MHz")
    print("  strengths for field along x, y, z (dimensionless):",
          " ".join(f"{abs(x):.4f}" for x in row))
print(f"from nu+ and nu-: C = {found_c:.4f} e-9 hartree,"
      f" eta = {found_eta:.4f}")
print(f"same I = 3/2 line at eta = 0 needs C = {axial_c:.6f} e-9 hartree")
print(f"I = 3/2 frequency ratio, eta = 1 to eta = 0: {ratio:.6f}")
print("done: every assertion held")
```

It prints:

```
MODEL NUCLEUS: full Coulomb integral against formula
shell radius = 0.50 bohr, Q = -0.100000 bohr^2
I = 1: C = +0.02505511 hartree, eta = 0.780657
  largest gap: direct 0.0236811971, formula 0.0236811971 hartree
I = 1.5: C = +0.02505511 hartree, eta = 0.780657
  largest gap: direct 0.0137412037, formula 0.0137412037 hartree
I = 1: C = -0.02505511 hartree, eta = 0.780657
  largest gap: direct 0.0236811971, formula 0.0236811971 hartree
I = 1.5: C = -0.02505511 hartree, eta = 0.780657
  largest gap: direct 0.0137412037, formula 0.0137412037 hartree
WORKED EXAMPLE
Q = 1.0e-9 bohr^2, Vzz = 1.0 a.u., eta = 0.3
C = 1.0000 e-9 hartree; C/h = 6.5797 MHz
I = 3/2 levels (1e-9 hartree): -0.253722 -0.253722 +0.253722 +0.253722
I = 3/2 gap = 0.507445 e-9 hartree
I = 3/2 frequency = 3.3388 MHz
I = 3/2 strengths for field along x, y, z (dimensionless): 1.7621 1.1796 0.0583
I = 1 levels z, x, y (1e-9 hartree): -0.500000 +0.175000 +0.325000
I = 1 nu+: gap 0.825000 e-9 hartree, frequency 5.4282 MHz
  strengths for field along x, y, z (dimensionless): 1.0000 0.0000 0.0000
I = 1 nu-: gap 0.675000 e-9 hartree, frequency 4.4413 MHz
  strengths for field along x, y, z (dimensionless): 0.0000 1.0000 0.0000
I = 1 nu0: gap 0.150000 e-9 hartree, frequency 0.9870 MHz
  strengths for field along x, y, z (dimensionless): 0.0000 0.0000 1.0000
from nu+ and nu-: C = 1.0000 e-9 hartree, eta = 0.3000
same I = 3/2 line at eta = 0 needs C = 1.014889 e-9 hartree
I = 3/2 frequency ratio, eta = 1 to eta = 0: 1.154701
done: every assertion held
```
